# Why Purely Joule-Driven Reset Works at Either Polarity: a numerical check

```python
"""Polarity symmetry of purely Joule-driven filament reset.

Result under test: if conduction is odd in the field, heating is Joule heat
only, and the filament state changes at rates set by temperature only, then
exchanging the electrode potentials leaves T and all activated rates unchanged.
Thomson heat, directed ionic jumps and rectification serve as controls.

Symbols: T temperature, s conducting fraction of the filament cross-section,
phi potential, tau Thomson coefficient, z axial position from the wide end.
Positive polarity: wide end at +V. Negative polarity: narrow end at +V.
The filament is divided into cells; potentials live on the cell faces.
"""
import numpy as np
from scipy.constants import e, k as kB
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded

# Round model inputs, SI units
T0, V, L = 300.0, 0.30, 30e-9
R_WIDE, R_NARROW, R_OUTER = 6e-9, 3e-9, 30e-9
RHO0, ALPHA = 1e-6, 1e-3
K_OXIDE, HEAT_CAPACITY = 1.0, 4e6
EA, ATTEMPT = 1.2 * e, 1e13
TAU, HOP, CHARGE = 10e-6, 0.3e-9, 2 * e
K_ELECTRODE = 50.0
LORENZ = np.pi**2 / 3 * (kB / e)**2
N = 60
dz = L / N
z = (np.arange(N) + 0.5) * dz
FULL = np.ones(N)


def filament(r_left, r_right, side_loss=True, tau=0.0, metal=True):
    radius = r_left + (r_right - r_left) * z / L
    loss = 2 * np.pi * K_OXIDE / np.log(R_OUTER / radius)
    return dict(radius=radius, area=np.pi * radius**2,
                loss=loss * side_loss, tau=tau, metal=metal)


def balance(T, s, left, right, f):
    """Net heat per cell (W), signed current (A), signed field (V/m)."""
    if f["metal"]:
        rho = RHO0 * (1 + ALPHA * (T - T0))
        kappa = LORENZ * T / rho
    else:
        rho = RHO0 * FULL
        kappa = LORENZ * T0 / RHO0 * FULL
    g = s * f["area"] / (rho * dz)
    bands = np.zeros((3, N - 1))
    bands[0, 1:] = -g[1:-1]
    bands[1] = g[:-1] + g[1:]
    bands[2, :-1] = -g[1:-1]
    rhs = np.zeros(N - 1)
    rhs[0] += g[0] * left
    rhs[-1] += g[-1] * right
    inner = solve_banded((1, 1), bands, rhs, check_finite=False)
    phi = np.concatenate(([left], inner, [right]))
    drop = phi[:-1] - phi[1:]
    current = g * drop
    half = dz / 2 / ((s * kappa + (1 - s) * K_OXIDE) * f["area"])
    resist = np.concatenate((half[:1], half[:-1] + half[1:], half[-1:]))
    flow = -np.diff(np.concatenate(([T0], T, [T0]))) / resist
    face_T = np.concatenate(([T0], (T[:-1] + T[1:]) / 2, [T0]))
    net = (current * drop + flow[:-1] - flow[1:]
           - f["tau"] * current * np.diff(face_T)
           - f["loss"] * dz * (T - T0))
    return net, current, drop / dz


def steady(left, right, f):
    """Newton solution of the steady heat balance, intact filament."""
    T = T0 + 1600 * (z / L) * (1 - z / L)
    step = np.ones(N)
    for _ in range(40):
        base = balance(T, FULL, left, right, f)[0]
        jac = np.empty((N, N))
        for j in range(N):
            shifted = T.copy()
            shifted[j] += 1e-3
            jac[:, j] = (balance(shifted, FULL, left, right, f)[0] - base) / 1e-3
        step = np.linalg.solve(jac, -base)
        T = np.maximum(T + step, 0.5 * T0)
        if np.max(np.abs(step)) < 1e-8:
            break
    assert np.max(np.abs(step)) < 1e-6
    return T


def peak(T):
    """Peak temperature and position from a parabola through three cells."""
    i = int(np.argmax(T))
    a, b, c = T[i - 1], T[i], T[i + 1]
    shift = 0.5 * (a - c) / (a - 2 * b + c)
    return b - 0.25 * (a - c) * shift, z[i] + shift * dz


def rate(T, energy=EA):
    return ATTEMPT * np.exp(-energy / (kB * T))


FLIP_NS = 10.0


def reset(polarity, f, charge=0.0):
    """Full transient (time in ns) until the cold read resistance doubles."""
    cold = np.sum(1 / f["area"])

    def rhs(t, y):
        T, s = y[:N], np.exp(y[N:])
        sign = polarity
        if polarity == 0:
            sign = 1 if int(t // FLIP_NS) % 2 == 0 else -1
        left, right = (V, 0.0) if sign > 0 else (0.0, V)
        net, _, field = balance(T, s, left, right, f)
        heating = net / (HEAT_CAPACITY * f["area"] * dz)
        loss = rate(T, EA - 0.5 * charge * HOP * field)
        return np.concatenate((heating, -loss)) * 1e-9

    def doubled(t, y):
        return np.sum(np.exp(-y[N:]) / f["area"]) / cold - 2

    doubled.terminal = True
    start = np.concatenate((T0 * FULL, 0 * FULL))
    sol = solve_ivp(rhs, (0, 1e12), start, method="BDF", events=doubled,
                    rtol=1e-7, atol=1e-8, first_step=1e-6)
    assert sol.status == 1
    return sol.t[-1], sol


def network(left, right, rectify):
    """Irregular 2D resistor and heat network in dimensionless units."""
    nx, ny = 9, 6
    number = np.arange(nx * ny).reshape(nx, ny)
    pairs = [(number[i, j], number[i + 1, j])
             for i in range(nx - 1) for j in range(ny)]
    pairs += [(number[i, j], number[i, j + 1])
              for i in range(nx) for j in range(ny - 1)]
    B = np.zeros((len(pairs), nx * ny))
    for m, (a, b) in enumerate(pairs):
        B[m, a], B[m, b] = 1, -1
    rng = np.random.default_rng(4)
    g0 = rng.uniform(0.3, 2.0, len(pairs))
    h = rng.uniform(0.5, 1.5, len(pairs))
    held = np.concatenate((number[0], number[-1, :3]))
    free = np.setdiff1d(np.arange(nx * ny), held)
    phi = np.zeros(nx * ny)
    phi[number[0]], phi[number[-1, :3]] = left, right
    theta = np.zeros(nx * ny)
    d = np.zeros(len(pairs))
    heat_matrix = (B.T * h) @ B
    change = 1.0
    for _ in range(300):
        mean_theta = np.abs(B) @ theta / 2
        g = g0 * (1 + 2 * d**2 + rectify * d) / (1 + 0.5 * mean_theta)
        lap = (B.T * g) @ B
        phi[free] = np.linalg.solve(lap[np.ix_(free, free)],
                                    -lap[np.ix_(free, held)] @ phi[held])
        new_d = B @ phi
        source = np.abs(B).T @ (g * new_d**2) / 2
        new_theta = np.zeros(nx * ny)
        new_theta[free] = np.linalg.solve(heat_matrix[np.ix_(free, free)],
                                          source[free])
        change = max(np.max(np.abs(new_d - d)),
                     np.max(np.abs(new_theta - theta)))
        d, theta = (d + new_d) / 2, new_theta
    assert change < 1e-10
    return theta, np.sum((lap @ phi)[number[0]])


# General two-dimensional cell: even law keeps T, rectification does not
th_p, i_p = network(1.0, 0.0, 0.0)
th_n, i_n = network(0.0, 1.0, 0.0)
net_even = np.max(np.abs(th_p - th_n)) / np.max(th_p)
assert net_even < 1e-9 and abs(i_p + i_n) < 1e-9 * abs(i_p)
th_rp, _ = network(1.0, 0.0, 0.5)
th_rn, _ = network(0.0, 1.0, 0.5)
net_rect = np.max(np.abs(th_rp - th_rn)) / np.max(th_rp)
assert net_rect > 1e-3

# Peak temperature of a tapered metal filament without side loss
V_TEST = 0.20
bare = filament(R_WIDE, R_NARROW, side_loss=False)
formula_peak = np.sqrt(T0**2 + V_TEST**2 / (4 * LORENZ))
bare_p = peak(steady(V_TEST, 0.0, bare))[0]
bare_n = peak(steady(0.0, V_TEST, bare))[0]
assert abs(bare_p - formula_peak) < 1.0
assert abs(bare_n - formula_peak) < 1.0

# Thomson profile for constant coefficients, against its closed form
TAU_TEST = 50e-6
const = filament(4e-9, 4e-9, side_loss=False, tau=TAU_TEST, metal=False)
kappa_c = LORENZ * T0 / RHO0
positions = []
for sign in (1, -1):
    left, right = (V_TEST, 0.0) if sign > 0 else (0.0, V_TEST)
    numeric = steady(left, right, const)
    J = sign * V_TEST / (RHO0 * L)
    p = TAU_TEST * J * L / kappa_c
    closed = T0 + J * RHO0 / TAU_TEST * (
        z - L * np.expm1(p * z / L) / np.expm1(p))
    assert np.max(np.abs(numeric - closed)) < 1.0
    place = np.log(np.expm1(p) / p) / p
    assert abs(peak(numeric)[1] / L - place) < 2e-3
    assert abs(place - (0.5 + p / 24)) < 2e-3
    positions.append((p, peak(numeric)[1] / L))

# Worked filament, steady state before dissolution
cell = filament(R_WIDE, R_NARROW)
T_p, T_n = steady(V, 0.0, cell), steady(0.0, V, cell)
dT_even = np.max(np.abs(T_p - T_n))
rate_diff = np.max(np.abs(rate(T_p) / rate(T_n) - 1))
assert dT_even < 1e-6 and rate_diff < 1e-6
peak_p, where_p = peak(T_p)
peak_n, where_n = peak(T_n)
_, cur_p, field_p = balance(T_p, FULL, V, 0.0, cell)
_, cur_n, _ = balance(T_n, FULL, 0.0, V, cell)
current_p, current_n = np.mean(cur_p), np.mean(cur_n)
assert abs(current_p + current_n) < 1e-8 * abs(current_p)

# Thomson heat in the worked filament: odd part linear in tau
odd = []
thomson_peaks = []
for factor in (1, 2):
    ft = filament(R_WIDE, R_NARROW, tau=factor * TAU)
    a, b = steady(V, 0.0, ft), steady(0.0, V, ft)
    odd.append(np.max(np.abs(a - b)))
    thomson_peaks.append((peak(a), peak(b)))
assert abs(odd[1] / odd[0] - 2) < 0.1

# Mirror-symmetric filament with Thomson heat: reversal mirrors T
mirror = filament(4e-9, 4e-9, tau=TAU)
m_p, m_n = steady(V, 0.0, mirror), steady(0.0, V, mirror)
mirror_local = np.max(np.abs(m_p - m_n))
mirror_error = np.max(np.abs(m_p - m_n[::-1]))
assert mirror_error < 1e-5 and mirror_local > 0.1

# Time-dependent reset, heating included; with 60 cells the onset times lie
# about 2% below their fine-mesh values, while their ratios hardly change
t_p, sol_p = reset(1, cell)
t_n, sol_n = reset(-1, cell)
t_ac, _ = reset(0, cell)
assert abs(t_p / t_n - 1) < 1e-4 and abs(t_ac / t_p - 1) < 1e-4
assert t_ac > 2 * FLIP_NS
final_dT = np.max(np.abs(sol_p.y[:N, -1] - sol_n.y[:N, -1]))
assert final_dT < 1e-2
history = np.max(sol_p.y[:N], axis=0)
target = T0 + 0.9 * (np.max(T_p) - T0)
first = int(np.argmax(history >= target))
assert first > 0
warm_time = np.interp(target, history[first - 1:first + 1],
                      sol_p.t[first - 1:first + 1])
s_min = np.exp(np.min(sol_p.y[N:, -1]))

thomson_cell = filament(R_WIDE, R_NARROW, tau=TAU)
tt_p, tt_n = reset(1, thomson_cell)[0], reset(-1, thomson_cell)[0]
assert abs(tt_p / tt_n - 1) > 1e-3
ti_p, ti_n = reset(1, cell, CHARGE)[0], reset(-1, cell, CHARGE)[0]
assert ti_p < ti_n and ti_n / ti_p - 1 > 1e-2

# Ionic jump barriers measured on a tilted periodic potential
hot = int(np.argmax(T_p))
E_hot, T_hot = field_p[hot], T_p[hot]
force = CHARGE * E_hot
x = np.linspace(-HOP, HOP, 200001)
U = -EA / 2 * np.cos(2 * np.pi * x / HOP) - force * x
well = np.min(U[np.abs(x) < HOP / 4])
forward = np.max(U[(x > HOP / 4) & (x < 3 * HOP / 4)]) - well
backward = np.max(U[(x < -HOP / 4) & (x > -3 * HOP / 4)]) - well
half_work = force * HOP / 2
assert abs(forward - (EA - half_work)) < 0.02 * half_work
assert abs(backward - (EA + half_work)) < 0.02 * half_work
k_forward, k_backward = rate(T_hot, forward), rate(T_hot, backward)
jump_ratio = k_forward / k_backward
assert abs(jump_ratio / np.exp(force * HOP / (kB * T_hot)) - 1) < 1e-3
velocity = HOP * (k_forward - k_backward)
diffusion = HOP**2 * rate(T_hot)
assert abs(velocity / (diffusion * force / (kB * T_hot)) - 1) < 0.02
r_hot = cell["radius"][hot]
drift_length = velocity * r_hot**2 / (4 * diffusion)

# Rough narrow-contact estimates from spreading resistance in the electrode alone,
# with half the power through that contact; thermal boundary resistance, left out
# here, can raise both the heating and the Peltier shift well above these values
power = abs(current_p) * V
spreading = 1 / (4 * K_ELECTRODE * R_NARROW)
electrode_rise = power / 2 * spreading
peltier_rise = TAU * T0 * abs(current_p) * spreading

print(f"Ambient temperature: {T0:.0f} K; applied voltage: {V:.2f} V")
print(f"Filament length: {L*1e9:.0f} nm")
print(f"Radius, wide and narrow end: {R_WIDE*1e9:.0f}, {R_NARROW*1e9:.0f} nm")
print(f"Outer radius for side loss: {R_OUTER*1e9:.0f} nm")
print(f"Resistivity at ambient: {RHO0*1e8:.0f} microohm cm")
print(f"Resistivity temperature coefficient: {ALPHA:.4f} 1/K")
print(f"Oxide thermal conductivity: {K_OXIDE:.1f} W/(m K)")
print(f"Heat capacity: {HEAT_CAPACITY/1e6:.1f} J/(cm3 K)")
print(f"Activation energy: {EA/e:.2f} eV; attempt rate: {ATTEMPT:.1e} 1/s")
print(f"Lorenz number: {LORENZ:.4e} V2/K2")
print(f"2D network, relative T change, even law: {net_even:.1e}")
print(f"2D network, relative T change, rectifying law: {net_rect:.3f}")
print(f"No side loss, test voltage: {V_TEST:.2f} V")
print(f"Peak T from formula: {formula_peak:.1f} K")
print(f"Peak T numerical, +/-: {bare_p:.1f}, {bare_n:.1f} K")
print(f"Thomson test coefficient: {TAU_TEST*1e6:.0f} microV/K")
for name, item in zip(("+", "-"), positions):
    print(f"Thomson test {name}: p = {item[0]:.3f}, peak z/L = {item[1]:.3f}")
print(f"Worked peak T, +/-: {peak_p:.2f}, {peak_n:.2f} K")
print(f"Worked peak position, +/-: {where_p*1e9:.2f}, {where_n*1e9:.2f} nm")
print(f"Largest local T difference: {dT_even:.1e} K")
print(f"Largest relative rate difference: {rate_diff:.1e}")
print(f"Current, +/-: {current_p*1e3:.4f}, {current_n*1e3:.4f} mA")
print(f"Joule power: {power*1e6:.1f} microW")
print(f"Activated rate at peak T: {rate(peak_p):.3e} 1/s")
print(f"Time to 90% of peak rise, no heat stored in oxide: {warm_time:.3f} ns")
print(f"Reset onset (read resistance doubled), +: {t_p:.2f} ns")
print(f"Reset onset, -: {t_n:.2f} ns")
print(f"Reset onset, alternating every {FLIP_NS:.0f} ns: {t_ac:.2f} ns")
print(f"Smallest conducting fraction at onset: {s_min:.3f}")
print(f"Final T difference between polarities: {final_dT:.1e} K")
print(f"Example Thomson coefficient: {TAU*1e6:.0f} microV/K")
print(f"Thomson peak T, +/-: {thomson_peaks[0][0][0]:.2f}, "
      f"{thomson_peaks[0][1][0]:.2f} K")
print(f"Thomson peak position, +/-: {thomson_peaks[0][0][1]*1e9:.2f}, "
      f"{thomson_peaks[0][1][1]*1e9:.2f} nm")
print(f"Thomson largest local T difference: {odd[0]:.2f} K")
print(f"Same with doubled Thomson coefficient: {odd[1]:.2f} K")
print(f"Thomson reset onset, +/-: {tt_p:.2f}, {tt_n:.2f} ns")
print(f"Uniform 4 nm filament, Thomson local difference: {mirror_local:.2f} K")
print(f"Same after mirroring one profile: {mirror_error:.1e} K")
print(f"Ion charge: {CHARGE/e:.0f} e; jump length: {HOP*1e9:.1f} nm")
print(f"Field at hottest cell: {E_hot/1e8:.3f} MV/cm")
print(f"Barrier change per direction: {half_work/e*1e3:.2f} meV")
print(f"Thermal energy at hottest cell: {kB*T_hot/e*1e3:.2f} meV")
print(f"Forward/backward ionic jump ratio: {jump_ratio:.3f}")
print(f"One-way-jump reset onset, +/-: {ti_p:.2f}, {ti_n:.2f} ns")
print(f"Filament radius at hottest cell: {r_hot*1e9:.2f} nm")
print(f"Axial drift in radial escape, initial field: {drift_length*1e9:.2f} nm")
print(f"Electrode thermal conductivity: {K_ELECTRODE:.0f} W/(m K)")
print(f"Neglected electrode heating, estimate: {electrode_rise:.0f} K")
print(f"Neglected contact Peltier shift, estimate: {peltier_rise:.2f} K")
print("all assertions hold")
```

Running it gives:

```
Ambient temperature: 300 K; applied voltage: 0.30 V
Filament length: 30 nm
Radius, wide and narrow end: 6, 3 nm
Outer radius for side loss: 30 nm
Resistivity at ambient: 100 microohm cm
Resistivity temperature coefficient: 0.0010 1/K
Oxide thermal conductivity: 1.0 W/(m K)
Heat capacity: 4.0 J/(cm3 K)
Activation energy: 1.20 eV; attempt rate: 1.0e+13 1/s
Lorenz number: 2.4430e-08 V2/K2
2D network, relative T change, even law: 1.2e-15
2D network, relative T change, rectifying law: 0.107
No side loss, test voltage: 0.20 V
Peak T from formula: 706.6 K
Peak T numerical, +/-: 706.6, 706.6 K
Thomson test coefficient: 50 microV/K
Thomson test +: p = 1.364, peak z/L = 0.556
Thomson test -: p = -1.364, peak z/L = 0.444
Worked peak T, +/-: 848.89, 848.89 K
Worked peak position, +/-: 20.69, 20.69 nm
Largest local T difference: 1.3e-11 K
Largest relative rate difference: 4.0e-13
Current, +/-: 0.4091, -0.4091 mA
Joule power: 122.7 microW
Activated rate at peak T: 7.511e+05 1/s
Time to 90% of peak rise, no heat stored in oxide: 0.036 ns
Reset onset (read resistance doubled), +: 3370.32 ns
Reset onset, -: 3370.32 ns
Reset onset, alternating every 10 ns: 3370.32 ns
Smallest conducting fraction at onset: 0.083
Final T difference between polarities: 9.8e-09 K
Example Thomson coefficient: 10 microV/K
Thomson peak T, +/-: 849.14, 848.41 K
Thomson peak position, +/-: 20.88, 20.51 nm
Thomson largest local T difference: 12.07 K
Same with doubled Thomson coefficient: 24.12 K
Thomson reset onset, +/-: 3347.32, 3411.12 ns
Uniform 4 nm filament, Thomson local difference: 11.44 K
Same after mirroring one profile: 9.0e-12 K
Ion charge: 2 e; jump length: 0.3 nm
Field at hottest cell: 0.131 MV/cm
Barrier change per direction: 3.93 meV
Thermal energy at hottest cell: 73.15 meV
Forward/backward ionic jump ratio: 1.113
One-way-jump reset onset, +/-: 2940.88, 3853.97 ns
Filament radius at hottest cell: 3.93 nm
Axial drift in radial escape, initial field: 1.38 nm
Electrode thermal conductivity: 50 W/(m K)
Neglected electrode heating, estimate: 102 K
Neglected contact Peltier shift, estimate: 2.05 K
all assertions hold
```
